# Unscreened Alloy-Limited Mobility in a Fang-Howard Inversion Channel: a program that tests the result

```python
"""Unscreened alloy-limited mobility of a one-subband inversion channel.

Result under test (atomic units):
    mu = 16 / (3 mt^2 x(1-x) U^2 Omega b),  b^3 = 33 pi mz n / (2 kappa),
so that mu falls as n^(-1/3).
n: sheet density; b: Fang-Howard parameter of the envelope
sqrt(b^3/2) z exp(-b z/2); mz, mt: masses normal to and in the plane;
kappa: relative permittivity; x: alloy fraction; U: site potential
difference; Omega: volume per site; nd: depletion sheet density.
"""
import numpy as np
from scipy import constants as sc
from scipy import fft
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
TIME_AU = sc.physical_constants["atomic unit of time"][0]
NM = 1e-9 / BOHR                       # one nm in bohr
PER_CM2 = (BOHR * 100) ** 2            # one cm^-2 in bohr^-2
MEV = 1e3 * HARTREE_EV                 # one hartree in meV
MOBILITY = sc.e * BOHR**2 / sc.hbar * 1e4   # atomic unit in cm2/Vs

# Rough typical values for a silicon-rich SiGe electron channel
x, U_eV, lattice_nm = 0.2, 0.5, 0.545
kappa, kappa_oxide = 12.5, 3.9
mz, mt, valleys = 0.92, 0.19, 2
n_cm2, nd_cm2, temperature = 3e11, 1e10, 4.2
U = U_eV / HARTREE_EV
lattice = lattice_nm * NM
omega = lattice**3 / 8
n, nd = n_cm2 * PER_CM2, nd_cm2 * PER_CM2


def b_formula(density, depletion=0.0):
    return (48 * np.pi * mz / kappa
            * (depletion + 11 * density / 32)) ** (1 / 3)


def mobility_formula(b):
    return 16 / (3 * mt**2 * x * (1 - x) * U**2 * omega * b)


def mobility_from_overlap(overlap):
    return 1 / (mt**2 * x * (1 - x) * U**2 * omega * overlap)


def envelope(b, z):
    return np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)


def hartree_potential(rho, z, density, eps):
    inside = cumulative_trapezoid(rho, z, initial=0)
    field = 4 * np.pi * density / eps * (inside[-1] - inside)
    return cumulative_trapezoid(field, z, initial=0)


def trial_parts(b, density, mass, eps):
    """Kinetic energy, mean Hartree potential, its plateau, z, rho."""
    z = np.linspace(0, 40 / b, 4001)
    f = envelope(b, z)
    slope = np.gradient(f, z, edge_order=2)
    rho = f**2
    v = hartree_potential(rho, z, density, eps)
    return (trapezoid(slope**2, z) / (2 * mass),
            trapezoid(rho * v, z), v[-1], z, rho)


def b_minimized(density, depletion=0.0, image=0.0):
    def energy(b):
        kin, mean_v, _, z, rho = trial_parts(b, density, mz, kappa)
        e = kin + mean_v / 2
        e += 4 * np.pi * depletion / kappa * trapezoid(rho * z, z)
        return e + image * trapezoid(rho[1:] / z[1:], z[1:])
    guess = b_formula(density, depletion)
    return minimize_scalar(energy, bounds=(0.3 * guess, 2 * guess),
                           method="bounded",
                           options={"xatol": 1e-9}).x


def local_exponent(function, density):
    up, down = density * 1.05, density / 1.05
    return np.log(function(up) / function(down)) / np.log(up / down)


# Trial function: minimum of the energy and overlap, by quadrature
b = b_formula(n)
assert abs(b_minimized(n) / b - 1) < 1e-3
assert abs(b_minimized(n, nd) / b_formula(n, nd) - 1) < 1e-3
kin, mean_v, plateau, z_trial, rho_trial = trial_parts(b, n, mz, kappa)
overlap = trapezoid(rho_trial**2, z_trial)
assert abs(overlap / (3 * b / 16) - 1) < 1e-4
depth = trapezoid(rho_trial * z_trial, z_trial)
assert abs(depth * b / 3 - 1) < 1e-4
pair_min = mean_v * kappa / (4 * np.pi * n)
assert abs(pair_min * b / (33 / 16) - 1) < 1e-4


def alloy_matrix_element():
    """Mean A|M_q|^2 of explicit random alloys on a diamond lattice."""
    rng = np.random.default_rng(11)
    side, layers, samples = 6, 75, 1000
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    basis = np.vstack([fcc, fcc + 0.25])
    cells = np.stack(np.meshgrid(np.arange(side), np.arange(side),
                                 np.arange(layers), indexing="ij"),
                     axis=-1).reshape(-1, 1, 3)
    sites = (cells + basis).reshape(-1, 3) * lattice
    weight = envelope(b, sites[:, 2] + lattice / 8) ** 2
    modes = np.array([[1, 0], [0, 1], [1, 1], [1, -1],
                      [2, 1], [1, 2], [2, 0], [0, 2]])
    q = 2 * np.pi * modes / (side * lattice)
    angle = sites[:, :2] @ q.T
    cosines = weight[:, None] * np.cos(angle)
    sines = weight[:, None] * np.sin(angle)
    area = (side * lattice) ** 2
    total = 0.0
    for _ in range(samples // 50):
        occupied = rng.random((50, len(sites))) < x
        v = U * (occupied - x)
        total += np.sum((v @ cosines) ** 2 + (v @ sines) ** 2)
    return total / (samples * len(modes)) * omega**2 / area


sampled = alloy_matrix_element()
white_noise = x * (1 - x) * U**2 * omega * 3 * b / 16
alloy_ratio = sampled / white_noise
assert abs(alloy_ratio - 1) < 0.05     # sampling error near 1 percent


def momentum_decay_rate(strength, samples=160):
    """Decay of mean momentum of a plane wave, mass 1, white noise."""
    rng = np.random.default_rng(5)
    size, dt, first, last = 128, 0.5, 10, 50
    k = 2 * np.pi * np.fft.fftfreq(size)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    kinetic = np.exp(-0.5j * dt * (kx**2 + ky**2)).astype(np.complex64)
    start = np.exp(1j * k[30] * np.arange(size))[:, None]
    start = (start * np.ones((1, size))).astype(np.complex64)
    momentum = {first: 0.0, last: 0.0}
    for _ in range(samples):
        v = np.sqrt(strength) * rng.standard_normal((size, size))
        half = np.exp(-0.5j * dt * v).astype(np.complex64)
        psi = start.copy()
        for step in range(1, last + 1):
            psi = half * fft.ifft2(kinetic * fft.fft2(half * psi))
            if step in momentum:
                p = np.abs(fft.fft2(psi)) ** 2
                momentum[step] += np.sum(p * kx) / np.sum(p)
    return np.log(momentum[first] / momentum[last]) / ((last - first) * dt)


noise = 0.04
decay_ratio = momentum_decay_rate(noise) / noise
# Sampling error near 0.5 percent plus higher orders in the disorder
assert abs(decay_ratio - 1) < 0.10


def solve_hartree(density, depletion=0.0):
    """Self-consistent one-subband solution on a fixed grid in bohr."""
    step, points = 0.8, 2000
    z = step * np.arange(points + 1)
    ramp = 4 * np.pi * depletion / kappa * z

    def levels(v, mass, count):
        diagonal = 1 / (mass * step**2) + v[1:]
        off = np.full(points - 1, -0.5 / (mass * step**2))
        return eigh_tridiagonal(diagonal, off, select="i",
                                select_range=(0, count - 1))

    guess = envelope(b_formula(density, depletion), z) ** 2
    v = hartree_potential(guess, z, density, kappa)
    change = 1.0
    for _ in range(400):
        _, states = levels(v + ramp, mz, 1)
        rho = np.concatenate([[0.0], states[:, 0] ** 2 / step])
        new = hartree_potential(rho, z, density, kappa)
        change = np.max(np.abs(new - v))
        v = v + 0.4 * (new - v)
        if change < 1e-9:
            break
    assert change < 1e-9
    heavy, _ = levels(v + ramp, mz, 2)
    light, _ = levels(v + ramp, mt, 1)
    return trapezoid(rho**2, z), heavy, light[0]


# Density law: minimized trial function and full Hartree solution
series_cm2 = np.array([1.5e11, 3e11, 6e11, 1.2e12])
series = series_cm2 * PER_CM2
mu_trial, mu_hartree = [], []
for density in series:
    b_min = b_minimized(density)
    rho, z = trial_parts(b_min, density, mz, kappa)[4:2:-1]
    mu_trial.append(mobility_from_overlap(trapezoid(rho**2, z)))
    mu_hartree.append(mobility_from_overlap(solve_hartree(density)[0]))
mu_trial, mu_hartree = np.array(mu_trial), np.array(mu_hartree)
slope_trial = np.polyfit(np.log(series), np.log(mu_trial), 1)[0]
slope_hartree = np.polyfit(np.log(series), np.log(mu_hartree), 1)[0]
assert abs(slope_trial + 1 / 3) < 1e-3
assert abs(slope_hartree + 1 / 3) < 3e-3
assert np.all(np.abs(mu_trial / mobility_formula(b_formula(series)) - 1)
              < 1e-3)
assert np.all(np.abs(mu_hartree / mu_trial - 1) < 0.2)

# The same mobility evaluated in SI units
mu = mobility_formula(b)
b_si = (33 * mz * sc.m_e * sc.e**2 * n_cm2 * 1e4
        / (8 * sc.hbar**2 * kappa * sc.epsilon_0)) ** (1 / 3)
omega_si = (lattice_nm * 1e-9) ** 3 / 8
mu_si = (16 * sc.e * sc.hbar**3
         / (3 * (mt * sc.m_e) ** 2 * x * (1 - x)
            * (U_eV * sc.e) ** 2 * omega_si * b_si))
assert abs(mu_si * 1e4 / (mu * MOBILITY) - 1) < 1e-6

# Depletion charge: mobility and local exponent
mu_depletion = mobility_formula(b_minimized(n, nd))
exponent_depletion = local_exponent(
    lambda d: mobility_formula(b_minimized(d, nd)), n)
exponent_formula = -1 / 3 / (1 + 32 * nd / (11 * n))
assert abs(exponent_depletion - exponent_formula) < 1e-3

# Classical image force of an oxide with lower permittivity
image = (kappa - kappa_oxide) / (4 * kappa * (kappa + kappa_oxide))
mu_image = mobility_formula(b_minimized(n, image=image))
exponent_image = local_exponent(
    lambda d: mobility_formula(b_minimized(d, image=image)), n)


def screened_mobility(density):
    """Degenerate static screening, uniform permittivity, zero T."""
    bb = b_formula(density)
    k_fermi = np.sqrt(2 * np.pi * density / valleys)
    q_screen = 2 * valleys * mt / kappa
    z = np.linspace(0, 30 / bb, 601)
    w = envelope(bb, z) ** 2 * (z[1] - z[0])
    distance = np.abs(z[:, None] - z[None, :])
    nodes, weights = np.polynomial.legendre.leggauss(24)
    rate = 0.0
    for node, weight in zip(nodes, weights):
        theta = np.pi * (node + 1) / 2
        q = 2 * k_fermi * np.sin(theta / 2)
        form = w @ np.exp(-q * distance) @ w
        dielectric = 1 + q_screen * form / q
        rate += weight / 2 * (1 - np.cos(theta)) / dielectric**2
    return mobility_formula(bb) / rate


mu_screened = screened_mobility(n)
exponent_screened = local_exponent(screened_mobility, n)

# Fermi energy against the plateau of the potential, by quadrature
for density, m_n, m_p, eps, g in [(n, mz, mt, kappa, valleys),
                                  (1e-5, 0.3, 0.3, 10.0, 1),
                                  (5e-5, 0.05, 0.04, 14.0, 1)]:
    bb = (33 * np.pi * m_n * density / (2 * eps)) ** (1 / 3)
    t, v_mean, v_top, _, _ = trial_parts(bb, density, m_n, eps)
    kf = np.sqrt(2 * np.pi * density / g)
    s = g * m_p / (eps * kf)
    direct = kf**2 / (2 * m_p) / (v_top - t - v_mean)
    closed = 44 / 9 * (m_n / m_p) ** (1 / 3) * (33 * s / 4) ** (-2 / 3)
    assert abs(direct / closed - 1) < 2e-3

k_fermi = np.sqrt(2 * np.pi * n / valleys)
fermi = k_fermi**2 / (2 * mt)
margin = plateau - kin - mean_v
screening = valleys * mt / (kappa * k_fermi)
threshold = 4 / 33 * (44 / 9) ** 1.5 * np.sqrt(mz / mt)
_, heavy, light = solve_hartree(n, nd)
gap_second, gap_other = heavy[1] - heavy[0], light - heavy[0]
assert fermi < min(gap_second, gap_other)
tau = mu * mt
kt_mev = sc.k / sc.e * 1e3

print(f"alloy fraction x = {x}")
print(f"site potential difference U = {U_eV} eV")
print(f"lattice constant = {lattice_nm} nm")
print(f"volume per site = {omega / NM**3:.5f} nm^3")
print(f"permittivity: alloy {kappa}, oxide {kappa_oxide}")
print(f"masses: normal {mz}, in plane {mt} (electron masses)")
print(f"valleys = {valleys}")
print(f"sheet density n = {n_cm2:.2e} cm^-2")
print(f"b = {b * NM:.4f} nm^-1")
print(f"mean depth 3/b = {depth / NM:.3f} nm")
print(f"mean depth, converted = {depth / NM * 10:.2f} angstrom")
print(f"overlap integral I4 = {overlap * NM:.5f} nm^-1")
print(f"kinetic energy normal to wall = {kin * MEV:.3f} meV")
print(f"lifetime tau = {tau * TIME_AU * 1e12:.3f} ps")
print(f"mobility = {mu * MOBILITY:.0f} cm2/Vs")
print("density (cm^-2), mobility trial, mobility Hartree (cm2/Vs):")
for density, m1, m2 in zip(series_cm2, mu_trial, mu_hartree):
    print(f"  {density:.2e}  {m1 * MOBILITY:.0f}  {m2 * MOBILITY:.0f}")
print(f"exponent, trial function = {slope_trial:.4f}")
print(f"exponent, Hartree = {slope_hartree:.4f}")
print(f"mobility ratio Hartree/trial = {mu_hartree[1] / mu_trial[1]:.4f}")
print(f"random alloy: sampled/formula |M|^2 = {alloy_ratio:.3f}")
print(f"wave evolution: decay rate/formula = {decay_ratio:.3f}")
print(f"depletion density tried = {nd_cm2:.1e} cm^-2")
print(f"mobility with depletion = {mu_depletion * MOBILITY:.0f} cm2/Vs")
print(f"exponent with depletion = {exponent_depletion:.4f}")
print(f"mobility with image force = {mu_image * MOBILITY:.0f} cm2/Vs")
print(f"exponent with image force = {exponent_image:.4f}")
print(f"mobility with screening = {mu_screened * MOBILITY:.3e} cm2/Vs")
print(f"screened/unscreened mobility = {mu_screened / mu:.1f}")
print(f"exponent with screening = {exponent_screened:.3f}")
print(f"Fermi energy = {fermi * MEV:.3f} meV")
print(f"trial plateau above subband, no depletion = {margin * MEV:.3f} meV")
print(f"Fermi energy / plateau margin = {fermi / margin:.3f}")
print(f"screening ratio s = {screening:.3f}")
print(f"s where Fermi energy meets trial plateau = {threshold:.3f}")
print(f"second subband gap, with depletion = {gap_second * MEV:.3f} meV")
print(f"other valleys gap, with depletion = {gap_other * MEV:.3f} meV")
print(f"kT at {temperature} K = {kt_mev * temperature:.3f} meV")
print(f"kT at 300 K = {kt_mev * 300:.2f} meV")
print(f"mobility, equal intervalley = {mu / valleys * MOBILITY:.0f} cm2/Vs")
print(f"level broadening hbar/tau = {MEV / tau:.4f} meV")
print(f"k_F times mean free path = {2 * fermi * tau:.1f}")
print("verified")
```

Running it gives:

```
alloy fraction x = 0.2
site potential difference U = 0.5 eV
lattice constant = 0.545 nm
volume per site = 0.02023 nm^3
permittivity: alloy 12.5, oxide 3.9
masses: normal 0.92, in plane 0.19 (electron masses)
valleys = 2
sheet density n = 3.00e+11 cm^-2
b = 0.6003 nm^-1
mean depth 3/b = 4.998 nm
mean depth, converted = 49.98 angstrom
overlap integral I4 = 0.11255 nm^-1
kinetic energy normal to wall = 3.731 meV
lifetime tau = 2.898 ps
mobility = 26824 cm2/Vs
density (cm^-2), mobility trial, mobility Hartree (cm2/Vs):
  1.50e+11  33797  30118
  3.00e+11  26825  23905
  6.00e+11  21291  18973
  1.20e+12  16899  15059
exponent, trial function = -0.3333
exponent, Hartree = -0.3333
mobility ratio Hartree/trial = 0.8911
random alloy: sampled/formula |M|^2 = 0.987
wave evolution: decay rate/formula = 1.004
depletion density tried = 1.0e+10 cm^-2
mobility with depletion = 26010 cm2/Vs
exponent with depletion = -0.3039
mobility with image force = 32197 cm2/Vs
exponent with image force = -0.3878
mobility with screening = 7.702e+05 cm2/Vs
screened/unscreened mobility = 28.7
exponent with screening = -1.241
Fermi energy = 1.890 meV
trial plateau above subband, no depletion = 3.052 meV
Fermi energy / plateau margin = 0.619
screening ratio s = 5.917
s where Fermi energy meets trial plateau = 2.883
second subband gap, with depletion = 4.163 meV
other valleys gap, with depletion = 4.398 meV
kT at 4.2 K = 0.362 meV
kT at 300 K = 25.85 meV
mobility, equal intervalley = 13412 cm2/Vs
level broadening hbar/tau = 0.2271 meV
k_F times mean free path = 16.6
verified
```
